# Why One-Phonon Decay Between Strain-Split Acceptor Doublets Scales as Splitting Cubed: test program

```python
"""
Result under test: one-phonon decay between the two Kramers doublets of a
strained acceptor quartet (J = 3/2) at kT << gap and long phonon wavelength:
  rate = (b^2 + d^2) gap^3 / (20 pi rho hbar^4) * (2/vL^5 + 3/vT^5)
for static strain along [001] and isotropic sound.
b, d: effective deformation potentials of the bound hole (eV)
gap: splitting of the doublets; rho: density; vL, vT: sound speeds.
Strain is tensor strain. Energies are in eV and all else in SI units,
unless a name or a label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal

HBAR, EV, KB = const.hbar, const.e, const.k

# Rough typical values for a shallow acceptor in germanium
b_pot, d_pot = 1.5, 3.0
density = 5320.0
cubic = (129e9, 48e9, 67e9)          # C11, C12, C44 in Pa
radius = 4e-9
excitation = 7e-3
lattice_constant = 0.566e-9
gap_example = 1e-4
temperature = 0.1

# Isotropic (Voigt) averages of the cubic elastic constants
c11, c12, c44 = cubic
c_long = (3 * c11 + 2 * c12 + 4 * c44) / 5
c_trans = (c11 - c12 + 3 * c44) / 5
isotropic = (c_long, c_long - 2 * c_trans, c_trans)
v_long, v_trans = np.sqrt(c_long / density), np.sqrt(c_trans / density)

# Spin-3/2 matrices and the strain coupling tensor
m_values = np.array([1.5, 0.5, -0.5, -1.5])
raising = np.diag(np.sqrt(3.75 - m_values[1:] * (m_values[1:] + 1)), 1)
spin = np.array([(raising + raising.T) / 2,
                 (raising - raising.T) / 2j,
                 np.diag(m_values)], dtype=complex)


def coupling_tensor(b, d):
    tensor = np.zeros((3, 3, 4, 4), complex)
    for i in range(3):
        for j in range(3):
            product = (spin[i] @ spin[j] + spin[j] @ spin[i]) / 2
            if i == j:
                tensor[i, j] = b * (product - 1.25 * np.eye(4))
            else:
                tensor[i, j] = d / np.sqrt(3) * product
    return tensor


coupling = coupling_tensor(b_pot, d_pot)


def doublets(strain, tensor=coupling):
    energy, states = np.linalg.eigh(np.einsum('ij,ijab->ab', strain, tensor))
    return energy[2] - energy[0], states[:, :2], states[:, 2:]


def phonon_modes(directions, stiffness):
    """Sound speeds and strain shapes from the Christoffel equation."""
    s11, s12, s44 = stiffness
    matrix = (s12 + s44) * np.einsum('ki,kj->kij', directions, directions)
    for i in range(3):
        square = directions[:, i] ** 2
        matrix[:, i, i] = s11 * square + s44 * (1 - square)
    values, vectors = np.linalg.eigh(matrix / density)
    shape = np.einsum('ki,kjl->kijl', directions, vectors)
    return np.sqrt(values), (shape + shape.transpose(0, 2, 1, 3)) / 2


def squared_elements(shape, initial, finals, tensor=coupling):
    element = np.einsum('af,ijab,b->ijf', finals.conj(), tensor, initial)
    amplitude = np.einsum('kijl,ijf->klf', shape, element)
    return np.sum(np.abs(amplitude) ** 2, axis=2)


def sphere_grid(order):
    cosines, weights = np.polynomial.legendre.leggauss(order)
    phi = 2 * np.pi * np.arange(2 * order) / (2 * order)
    z, angle = np.meshgrid(cosines, phi, indexing='ij')
    sine = np.sqrt(1 - z ** 2)
    points = np.stack([sine * np.cos(angle), sine * np.sin(angle), z], -1)
    return points.reshape(-1, 3), np.repeat(weights / (4 * order), 2 * order)


def angular_rate(gap, initial, finals, stiffness, order=24, tensor=coupling):
    """Golden-rule rate with numerical integration over phonon directions."""
    points, weights = sphere_grid(order)
    speed, shape = phonon_modes(points, stiffness)
    strength = squared_elements(shape, initial, finals, tensor) * EV ** 2
    total = np.sum(weights[:, None] * strength / speed ** 5)
    return total * (gap * EV) ** 3 / (2 * np.pi * density * HBAR ** 4)


def closed_rates(gap):
    """Longitudinal and transverse parts of the closed formula."""
    front = (b_pot ** 2 + d_pot ** 2) * EV ** 2 * (gap * EV) ** 3
    front /= 20 * np.pi * density * HBAR ** 4
    return front * np.array([2 / v_long ** 5, 3 / v_trans ** 5])


def form_factor(x):
    return (1 + x ** 2 / 4) ** -2


def emission_factor(gap, temp):
    return 1 / (-np.expm1(-gap * EV / (KB * temp)))


def extended_rate(gap, temp):
    q = gap * EV / (HBAR * np.array([v_long, v_trans]))
    cold = np.sum(closed_rates(gap) * form_factor(q * radius) ** 2)
    return cold * emission_factor(gap, temp)


def log_slope(function, x, step=1e-3):
    high, low = function(x * np.exp(step)), function(x * np.exp(-step))
    return np.log(high / low) / (2 * step)


# Static strain: splitting, stress, and equal decay of both upper states
strain_size = gap_example / (2 * b_pot)
axial = np.diag([0.0, 0.0, strain_size])
gap, lower, upper = doublets(axial)
assert abs(gap / gap_example - 1) < 1e-10
stress = strain_size * (c11 - c12)
stiff_block = np.full((3, 3), c12) + (c11 - c12) * np.eye(3)
response = np.linalg.solve(stiff_block, [0, 0, stress])
assert abs((response[2] - response[0]) / strain_size - 1) < 1e-10
rate_parts = closed_rates(gap)
rate = rate_parts.sum()
for start in upper.T:
    assert abs(angular_rate(gap, start, lower, isotropic) / rate - 1) < 1e-9
for start in lower.T:                # same strength if the order is reversed
    assert abs(angular_rate(gap, start, upper, isotropic) / rate - 1) < 1e-9

# Angular averages of the squared matrix elements, branch by branch
points, weights = sphere_grid(24)
speeds, shapes = phonon_modes(points, isotropic)
averages = weights @ squared_elements(shapes, upper[:, 0], lower)
strength_sum = b_pot ** 2 + d_pot ** 2
assert abs(averages[2] / (strength_sum / 5) - 1) < 1e-9
assert abs(averages[:2].sum() / (0.3 * strength_sum) - 1) < 1e-9

# Explicit matrix-element formula, direction by direction
sx = shapes
explicit = d_pot ** 2 * (sx[:, 0, 1] ** 2 + sx[:, 1, 2] ** 2
                         + sx[:, 0, 2] ** 2)
explicit += 0.75 * b_pot ** 2 * (sx[:, 0, 0] - sx[:, 1, 1]) ** 2
assert np.allclose(explicit, squared_elements(shapes, upper[:, 0], lower))

# One-quantum displacement element of an oscillator, on a grid (hbar = m = 1)
x_grid = np.linspace(-8, 8, 1601)
spacing = x_grid[1] - x_grid[0]
for omega in (1.0, 2.0, 4.0):
    diagonal = 1 / spacing ** 2 + 0.5 * omega ** 2 * x_grid ** 2
    side = np.full(x_grid.size - 1, -0.5 / spacing ** 2)
    waves = eigh_tridiagonal(diagonal, side, select='i',
                             select_range=(0, 1))[1]
    element_squared = (waves[:, 0] @ (x_grid * waves[:, 1])) ** 2
    assert abs(element_squared * 2 * omega - 1) < 1e-3

# Sum over discrete phonons of a periodic box, for two static strains.
# A Gaussian of relative width 0.05 replaces the energy delta function;
# it raises a cubic law by about 3 * 0.05^2, hence the 1.5 % tolerance.
box = 30 * 2 * np.pi * HBAR * v_trans / (gap * EV)
line = np.arange(-38, 39)
integers = np.stack(np.meshgrid(line, line, line), -1).reshape(-1, 3)
length = np.sqrt(np.sum(integers ** 2, axis=1))
keep = (length > 4) & (length <= 38)
integers, length = integers[keep], length[keep]
box_speed, box_shape = phonon_modes(integers / length[:, None], isotropic)
wave_number = (2 * np.pi / box * length)[:, None]
frequency = box_speed * wave_number
box_rates, box_gaps = [], []
for scale in (0.6, 1.0):
    box_gap, box_lower, box_upper = doublets(scale * axial)
    strength = squared_elements(box_shape, box_upper[:, 0], box_lower)
    strength = strength * EV ** 2 * wave_number ** 2 * HBAR
    strength /= 2 * density * box ** 3 * frequency
    width = 0.05 * box_gap * EV
    offset = (HBAR * frequency - box_gap * EV) / width
    delta = np.exp(-offset ** 2 / 2) / (width * np.sqrt(2 * np.pi))
    box_rates.append(2 * np.pi / HBAR * np.sum(strength * delta))
    box_gaps.append(box_gap)
    assert abs(box_rates[-1] / closed_rates(box_gap).sum() - 1) < 0.015
box_slope = np.log(box_rates[1] / box_rates[0])
box_slope /= np.log(box_gaps[1] / box_gaps[0])
assert abs(box_slope - 3) < 0.02

# Any fixed strain direction, with cubic elasticity: the exponent stays 3
random = np.random.default_rng(4).normal(size=(3, 3)) * 1e-5
general = random + random.T
pair = []
for scale in (1.0, 3.0):
    g, low, up = doublets(scale * general)
    pair.append((g, angular_rate(g, up[:, 0], low, cubic)))
general_slope = np.log(pair[1][1] / pair[0][1]) / np.log(pair[1][0] / pair[0][0])
assert abs(general_slope - 3) < 1e-6

# Strain along [111], compared at equal splitting; then the spherical case
shear = np.ones((3, 3)) - np.eye(3)


def direction_ratio(b, d):
    tensor = coupling_tensor(b, d)
    result = []
    for strain in (shear, np.diag([0.0, 0.0, 1.0])):
        _, low, up = doublets(strain * 1e-5, tensor)
        result.append(angular_rate(gap, up[:, 0], low, isotropic,
                                   tensor=tensor))
    return result[0] / result[1]


ratio_111 = direction_ratio(b_pot, d_pot)
predicted = (2 * b_pot ** 2 + 2 * d_pot ** 2 / 3) / strength_sum
assert abs(ratio_111 / predicted - 1) < 1e-8
assert abs(direction_ratio(1.0, np.sqrt(3)) - 1) < 1e-8

# Kramers doublet: no strain element at zero field; with a field, the
# spontaneous emission rate follows the fifth power
for basis in (lower, upper):
    inside = np.einsum('a,ijab,b->ij', basis[:, 0].conj(), coupling,
                       basis[:, 1])
    assert np.max(np.abs(inside)) < 1e-10
static = np.einsum('ij,ijab->ab', axial, coupling)
zeeman = np.einsum('i,iab->ab', [1.0, 0.5, 1.0], spin)
pair = []
for field in (1e-3, 2e-3):
    energy, states = np.linalg.eigh(static + field * gap * zeeman)
    split = energy[1] - energy[0]
    pair.append((split, angular_rate(split, states[:, 1], states[:, :1],
                                     isotropic)))
kramers_slope = np.log(pair[1][1] / pair[0][1]) / np.log(pair[1][0] / pair[0][0])
assert abs(kramers_slope - 5) < 0.05

# Thermal factor from an explicit ladder sum, and the hot limit
ladder = np.arange(400)
for ratio in (0.2, 1.0, 5.0):
    population = np.exp(-ratio * ladder)
    mean = np.sum(population * (ladder + 1)) / population.sum()
    temp = gap * EV / (KB * ratio)
    assert abs(mean / emission_factor(gap, temp) - 1) < 1e-8
hot = 1000 * gap * EV / KB
hot_slope = log_slope(lambda g: closed_rates(g).sum()
                      * emission_factor(g, hot), gap)
assert abs(hot_slope - 2) < 0.01

# Form factor of a 1s density, by quadrature (radius = 1)
for x in (0.2, 2.0):
    integral = quad(lambda r: 4 * r ** 2 * np.exp(-2 * r)
                    * np.sinc(x * r / np.pi), 0, 40)[0]
    assert abs(integral / form_factor(x) - 1) < 1e-7

# Cubic elasticity of the crystal, with a mesh convergence test
cubic_coarse = angular_rate(gap, upper[:, 0], lower, cubic, order=16)
cubic_rate = angular_rate(gap, upper[:, 0], lower, cubic, order=32)
mesh_shift = abs(cubic_coarse / cubic_rate - 1)
assert mesh_shift < 1e-3

q_long, q_trans = gap * EV / (HBAR * np.array([v_long, v_trans]))
q_debye = (6 * np.pi ** 2 * 4 / lattice_constant ** 3) ** (1 / 3)
size_factor = extended_rate(gap, temperature) / (
    rate * emission_factor(gap, temperature))

print("INPUTS (rough values for a shallow acceptor in Ge)")
print(f"b, d: {b_pot:.1f}, {d_pot:.1f} eV; spherical d: {np.sqrt(3)*b_pot:.2f} eV")
print(f"density: {density/1000:.2f} g/cm3")
print(f"C11, C12, C44: {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"acceptor radius: {radius*1e9:.1f} nm")
print(f"excitation energy: {excitation*1e3:.1f} meV")
print(f"lattice constant: {lattice_constant*1e9:.3f} nm")
print(f"splitting: {gap*1e3:.3f} meV; temperature: {temperature:.2f} K")
print("RESULTS, isotropic sound, point-like acceptor")
print(f"vL, vT: {v_long/1e3:.3f}, {v_trans/1e3:.3f} km/s")
print(f"static strain ezz-exx: {strain_size:.3e}")
print(f"uniaxial [001] stress: {stress/1e6:.2f} MPa")
print(f"splitting / k: {gap*EV/KB:.3f} K")
print(f"phonon frequency: {gap*EV/const.h/1e9:.2f} GHz")
print(f"wavelength L, T: {2e9*np.pi/q_long:.1f}, {2e9*np.pi/q_trans:.1f} nm")
print(f"mean squared element L: {averages[2]:.3f} eV^2")
print(f"mean squared element, both T: {averages[:2].sum():.3f} eV^2")
print(f"rate L: {rate_parts[0]:.3e} 1/s; rate T: {rate_parts[1]:.3e} 1/s")
print(f"transverse share: {100*rate_parts[1]/rate:.1f} %")
print(f"total rate: {rate:.3e} 1/s; lifetime: {1e9/rate:.2f} ns")
print("TESTS OF THE LAW")
print(f"box sum / formula: {box_rates[1]/rate:.4f}")
print(f"exponent from box sum: {box_slope:.4f}")
print(f"exponent, general strain, cubic sound: {general_slope:.4f}")
print(f"exponent inside a Kramers doublet, spontaneous emission: {kramers_slope:.3f}")
print(f"exponent for kT = 1000 splittings: {hot_slope:.4f}")
print(f"rate [111] / rate [001], equal splitting, isotropic sound: {ratio_111:.4f}")
print("NEGLECTED EFFECTS at the example's splitting and strain direction")
print(f"rate with cubic elasticity: {cubic_rate:.3e} 1/s")
print(f"lifetime with cubic elasticity: {1e9/cubic_rate:.2f} ns")
print(f"cubic / isotropic rate: {cubic_rate/rate:.3f}")
print(f"angular mesh shift, order 16 to 32: {mesh_shift:.1e}")
print(f"q times radius L, T: {q_long*radius:.3f}, {q_trans*radius:.3f}")
print(f"rate factor from acceptor size, hydrogen-like envelope: {size_factor:.4f}")
print(f"thermal phonon number: {emission_factor(gap, temperature)-1:.2e}")
print(f"emission factor 1+n at 4.2 K: {emission_factor(gap, 4.2):.2f}")
print(f"splitting / excitation energy: {gap/excitation:.4f}")
print(f"qT / Debye wave number: {q_trans/q_debye:.4f}")
print(f"hbar * rate / splitting: {HBAR*rate/(gap*EV):.2e}")
print("TABLE at 0.1 K: isotropic sound; last two with hydrogen-like size factor and 1+n"
      if temperature == 0.1 else "TABLE at the stated temperature")
print("splitting meV | cube law 1/s | extended 1/s | local exponent")
for value in (0.02, 0.05, 0.1, 0.2, 0.5, 1.0):
    g = value * 1e-3
    slope = log_slope(lambda y: extended_rate(y, temperature), g)
    print(f"{value:.2f} | {closed_rates(g).sum():.3e} | "
          f"{extended_rate(g, temperature):.3e} | {slope:.3f}")
print("checks complete")
```

Output:

```
INPUTS (rough values for a shallow acceptor in Ge)
b, d: 1.5, 3.0 eV; spherical d: 2.60 eV
density: 5.32 g/cm3
C11, C12, C44: 129, 48, 67 GPa
acceptor radius: 4.0 nm
excitation energy: 7.0 meV
lattice constant: 0.566 nm
splitting: 0.100 meV; temperature: 0.10 K
RESULTS, isotropic sound, point-like acceptor
vL, vT: 5.313, 3.256 km/s
static strain ezz-exx: 3.333e-05
uniaxial [001] stress: 2.70 MPa
splitting / k: 1.160 K
phonon frequency: 24.18 GHz
wavelength L, T: 219.7, 134.7 nm
mean squared element L: 2.250 eV^2
mean squared element, both T: 3.375 eV^2
rate L: 1.357e+07 1/s; rate T: 2.355e+08 1/s
transverse share: 94.6 %
total rate: 2.491e+08 1/s; lifetime: 4.01 ns
TESTS OF THE LAW
box sum / formula: 1.0075
exponent from box sum: 3.0000
exponent, general strain, cubic sound: 3.0000
exponent inside a Kramers doublet, spontaneous emission: 5.000
exponent for kT = 1000 splittings: 2.0005
rate [111] / rate [001], equal splitting, isotropic sound: 0.9333
NEGLECTED EFFECTS at the example's splitting and strain direction
rate with cubic elasticity: 2.448e+08 1/s
lifetime with cubic elasticity: 4.08 ns
cubic / isotropic rate: 0.983
angular mesh shift, order 16 to 32: 2.3e-08
q times radius L, T: 0.114, 0.187
rate factor from acceptor size, hydrogen-like envelope: 0.9671
thermal phonon number: 9.12e-06
emission factor 1+n at 4.2 K: 4.14
splitting / excitation energy: 0.0143
qT / Debye wave number: 0.0043
hbar * rate / splitting: 1.64e-03
TABLE at 0.1 K: isotropic sound; last two with hydrogen-like size factor and 1+n
splitting meV | cube law 1/s | extended 1/s | local exponent
0.02 | 1.993e+06 | 2.207e+06 | 2.745
0.05 | 3.113e+07 | 3.097e+07 | 2.966
0.10 | 2.491e+08 | 2.409e+08 | 2.933
0.20 | 1.993e+09 | 1.746e+09 | 2.740
0.50 | 3.113e+10 | 1.463e+10 | 1.640
1.00 | 2.491e+11 | 2.360e+10 | -0.399
checks complete
```
